# What a cubic efficiency-droop fit says about Auger loss in LEDs: verification in Python

```python
"""
Result under test: an LED without Auger recombination can give a light-current
curve that an ABC model fits with a positive cubic coefficient.
n: carrier density (cm^-3); G = J/(q d): supply rate (cm^-3 s^-1);
L: radiative rate; A, B, C: linear, radiative and cubic coefficients;
kappa*n: ratio of drift leakage to current recombining in the wells;
k0, a, c: coefficients in G/L = k0 + a/sqrt(L) + c*sqrt(L).
All lengths are in cm unless a label states otherwise.
The parameters are rough values in the regime of an AlGaN ultraviolet LED.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq

q = const.e
temperature = 300.0
thermal_voltage = const.k * temperature / q
wells, well_width = 5, 3e-7
active_width = wells * well_width
A, B = 1e7, 2e-11
electron_mass, hole_mass = 0.3, 1.5
mobility_n, mobility_p, holes_p = 50.0, 5.0, 5e15
barrier_eV, p_width = 0.22, 2e-5
D_loss, n_star = 1e-11, 5e18
J_values = np.geomspace(1.0, 300.0, 80)


def density_2d(mass, T=temperature):
    return mass * const.m_e * const.k * T / (np.pi * const.hbar**2) * 1e-4


def density_3d(mass, T=temperature):
    value = mass * const.m_e * const.k * T / (2*np.pi*const.hbar**2)
    return 2 * value**1.5 * 1e-6


def edge_fraction(T=temperature):
    boltzmann = np.exp(-barrier_eV*q/(const.k*T))
    return (density_3d(electron_mass, T) * boltzmann * well_width
            / density_2d(electron_mass, T))


def leakage_constant(T=temperature):
    return mobility_n * edge_fraction(T) / (mobility_p * holes_p)


kappa = leakage_constant()


def filling_factor(n, me=electron_mass, mh=hole_mass):
    """B(n)/B(0) for momentum-conserving transitions in a 2D well."""
    n = np.atleast_1d(n)
    x = n * well_width / density_2d(me)
    y = n * well_width / density_2d(mh)
    u = np.linspace(0, 120, 3001)
    fe = 1 / (1 + np.exp(u*mh/(me+mh))[None, :]/np.expm1(x)[:, None])
    fh = 1 / (1 + np.exp(u*me/(me+mh))[None, :]/np.expm1(y)[:, None])
    return simpson(fe*fh, x=u, axis=1) / (x*y)


def drift_model(n, width=active_width):
    light = B*n**2
    return (A*n + light)*(1 + kappa*n), light


def full_leak_model(n, width=active_width):
    light = B * filling_factor(n) * n**2
    active = A*n + light
    field = q*width*active / (q*holes_p*mobility_p)
    x = n*well_width/density_2d(electron_mass)
    edge = (density_3d(electron_mass)*np.exp(-barrier_eV/thermal_voltage)
            * np.expm1(x))
    flux = mobility_n*edge*field / (-np.expm1(-field*p_width/thermal_voltage))
    return active + flux/width, light


def falling_B_model(n, width=active_width):
    light = B*n**2/(1+n/n_star)
    return A*n + D_loss*n**2 + light, light


def sample(model, currents, width=active_width):
    grid = np.geomspace(1e15, 1e20, 600)
    supply, _ = model(grid, width)
    assert np.all(np.diff(supply) > 0)
    target = np.asarray(currents)/(q*width)
    assert supply[0] < target.min() and supply[-1] > target.max()
    n = np.exp(np.interp(np.log(target), np.log(supply), np.log(grid)))
    supply, light = model(n, width)
    return n, supply, light


def fit_abc(supply, light):
    """Relative least-squares fit with the light scale left free."""
    ratio = supply/light
    unit = np.sqrt(np.median(light))
    z = np.sqrt(light)/unit
    basis = np.column_stack((np.ones_like(z), 1/z, z))
    coef = np.linalg.lstsq(basis/ratio[:, None], np.ones_like(z), rcond=None)[0]
    error = np.max(np.abs(ratio/(basis @ coef) - 1))
    return coef[0], coef[1]*unit, coef[2]/unit, error


def apparent_AC(fit, assumed_B=B):
    k0, a, c, _ = fit
    return a*np.sqrt(assumed_B/k0), c*(assumed_B/k0)**1.5


def abc_light(supply, a1, b2, c3):
    """Light rate from the positive root of the steady-state cubic."""
    scale = np.sqrt(supply/b2)
    roots = np.roots([c3*scale**3/supply, 1.0, a1*scale/supply, -1.0])
    root = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 0]
    assert len(root) == 1
    return b2*(root[0]*scale)**2


# Solve leakage from its current balance and compare with a pure ABC device.
k0_formula = 1 + kappa*A/B
A_formula = A/np.sqrt(k0_formula)
C_formula = kappa*B/k0_formula**1.5
light_ratios = []
for J in J_values[::8]:
    supply = J/(q*active_width)

    def balance(log_n):
        n = np.exp(log_n)
        leak = kappa*n*supply/(1+kappa*n)
        return (supply - leak - A*n - B*n*n)/supply

    n_root = np.exp(brentq(balance, np.log(1e14), np.log(1e21), xtol=1e-13))
    light_ratios.append(abc_light(supply, A_formula, B, C_formula)/(B*n_root**2))
assert np.allclose(light_ratios, k0_formula, rtol=1e-8)

# Rescaling the unseen density must leave the light-current curve unchanged.
for supply in (1e25, 1e27):
    reference = abc_light(supply, A_formula, B, C_formula)
    rescaled = abc_light(supply, A_formula*np.sqrt(3), 3*B, C_formula*3**1.5)
    assert np.isclose(reference, rescaled, rtol=1e-9)

# Fit all devices, none of which contains an Auger term.
models = {"drift leakage": drift_model, "full leakage": full_leak_model,
          "falling B": falling_B_model}
data, fits = {}, {}
for name, model in models.items():
    data[name] = sample(model, J_values)
    fits[name] = fit_abc(*data[name][1:])
    efficiency = data[name][2]/data[name][1]
    assert 0 < np.argmax(efficiency) < len(efficiency)-1
    assert apparent_AC(fits[name])[1] > 0
assert fits["drift leakage"][3] < 1e-9
assert np.isclose(apparent_AC(fits["drift leakage"])[1], C_formula, rtol=1e-7)
# Three percent defines a near match for these approximate imitations.
assert fits["full leakage"][3] < 0.03
assert fits["falling B"][3] < 0.03

# Check the leakage flux by a discrete drift-diffusion solution.
for reduced_field in (0.2, 5.0):
    cells, density = 2000, 0.0
    for _ in range(cells):
        density = ((1 + density*(cells-reduced_field/2))
                   / (cells+reduced_field/2))
    expected = reduced_field/(-np.expm1(-reduced_field))
    assert np.isclose(1/density, expected, rtol=1e-5)

# Check phase filling, then show that it cannot create droop with linear loss.
test_n = np.geomspace(1e17, 5e19, 12)
x = test_n*well_width/density_2d(0.3)
equal_mass = 2*(x-1+np.exp(-x))/x**2
assert np.allclose(filling_factor(test_n, 0.3, 0.3), equal_mass, rtol=1e-5)
dense_n = np.geomspace(1e16, 1e20, 200)
radiative = B*filling_factor(dense_n)*dense_n**2
linear_efficiency = radiative/(A*dense_n+radiative)
assert np.all(np.diff(linear_efficiency) > 0)

# Find the limiting radiative law, far above the efficiency peak, that would
# turn other losses into an ABC tail.
_, a_fit, c_fit, _ = fits["drift leakage"]
tail_light = np.array([1e36, 1.01e36])
tail_loss = a_fit*np.sqrt(tail_light)+c_fit*tail_light**1.5
n_linear = tail_loss/A
n_quadratic = (-A+np.sqrt(A*A+4*D_loss*tail_loss))/(2*D_loss)
slopes = []
for n_tail in (n_linear, n_quadratic):
    slopes.append(np.diff(np.log(tail_light/n_tail**2))[0]
                  / np.diff(np.log(n_tail))[0])
assert np.allclose(slopes, [-4/3, -2/3], atol=1e-3)


def lifetimes(name, J):
    """Actual small-signal lifetime and the lifetime inferred from ABC, in s."""
    model = models[name]
    n = sample(model, [J])[0][0]
    step = 1e-4
    nearby = n*np.array([1-step, 1+step])
    supply, light = model(nearby)
    slope = np.diff(supply)[0]/np.diff(nearby)[0]
    actual = (1+kappa*n if name == "drift leakage" else 1)/slope
    fitted_n = np.sqrt(fits[name][0]*light/B)
    inferred = np.diff(fitted_n)[0]/np.diff(supply)[0]
    return actual, inferred


# Check the drift-leakage lifetime by following a small disturbance in time.
n_top, G_top, L_top = [v[0] for v in sample(drift_model, [300.0])]
tau_top = lifetimes("drift leakage", 300.0)[0]


def relaxation(time, state):
    n = n_top*state[0]
    return [tau_top/n_top*(G_top/(1+kappa*n)-A*n-B*n*n)]


trace = solve_ivp(relaxation, (0, 1), [1+1e-4], rtol=1e-11, atol=1e-13)
assert np.isclose(-np.log((trace.y[0, -1]-1)/1e-4), 1.0, rtol=1e-3)

print(f"Temperature: {temperature:.0f} K; current range: 1 to 300 A/cm2")
print(f"Wells: {wells}; width of each: {well_width*1e7:.1f} nm")
print(f"A: {A:.2e} s^-1; B: {B:.2e} cm3/s; true C: 0 cm6/s")
print(f"Electron, hole masses: {electron_mass:.2f}, {hole_mass:.2f} m0")
print(f"p-side mobilities n, p: {mobility_n:.1f}, {mobility_p:.1f} cm2/Vs")
print(f"p-side hole density: {holes_p:.2e} cm^-3")
print(f"Barrier: {barrier_eV:.3f} eV; p-layer: {p_width*1e7:.0f} nm")
print(f"Edge density fraction delta: {edge_fraction():.4e}")
print(f"Leakage constant kappa: {kappa:.4e} cm3")
print(f"Drift model k0: {k0_formula:.5f}; apparent A: {A_formula:.4e} s^-1")
print(f"Falling-B loss D: {D_loss:.2e} cm3/s; n*: {n_star:.2e} cm^-3")
for name in models:
    n, supply, light = data[name]
    efficiency = light/supply
    peak = np.argmax(efficiency)
    droop = 1-efficiency[-1]/efficiency[peak]
    print(f"{name}: apparent C = {apparent_AC(fits[name])[1]:.4e} cm6/s")
    print(f"  maximum relative fit error: {100*fits[name][3]:.3g} %")
    print(f"  peak current: {J_values[peak]:.2f} A/cm2")
    print(f"  true peak efficiency: {100*efficiency[peak]:.2f} %")
    print(f"  inferred peak efficiency: {100*fits[name][0]*efficiency[peak]:.2f} %")
    print(f"  true efficiency at 300 A/cm2: {100*efficiency[-1]:.2f} %")
    print(f"  relative droop at 300 A/cm2: {100*droop:.2f} %")
    print(f"  density at 300 A/cm2: {n[-1]:.4e} cm^-3")
for factor in (0.5, 2.0):
    value = apparent_AC(fits["drift leakage"], factor*B)[1]
    print(f"Drift C if B is {factor*B:.1e} cm3/s: {value:.4e} cm6/s")
for name in ("drift leakage", "falling B"):
    for J in (3.0, 300.0):
        actual, inferred = lifetimes(name, J)
        print(f"{name}, {J:.0f} A/cm2, true/ABC lifetime: "
              f"{actual*1e9:.3f}/{inferred*1e9:.3f} ns")
print(f"Drift case, optical pumping at same n: {100*B*n_top/(A+B*n_top):.2f} %")
print(f"Limiting B slope, linear/quadratic loss: {slopes[0]:.4f}/{slopes[1]:.4f}")
n_B = data["falling B"][0][-1]
print(f"Assumed B/B0 at 300 A/cm2: {1/(1+n_B/n_star):.4f}")
print(f"Phase-filling B/B0 at same density: {filling_factor(n_B)[0]:.4f}")
A_diffusion = (mobility_n*thermal_voltage*edge_fraction()
               / (p_width*active_width))
print(f"Low-field diffusion leakage rate: {A_diffusion:.4e} s^-1")
x_top = n_top*well_width/density_2d(electron_mass)
print(f"Degeneracy factor for leakage: {np.expm1(x_top)/x_top:.4f}")
field_top = 300/(1+kappa*n_top)/(q*holes_p*mobility_p)
print(f"p-side field at 300 A/cm2: {field_top*1e-6:.4f} MV/cm")
print(f"p-layer voltage at 300 A/cm2: {field_top*p_width:.3f} V")
print(f"Edge electrons/holes: {edge_fraction()*n_top/holes_p:.4f}")
print(f"kappa factor for 30 K heating: {leakage_constant(330)/kappa:.4f}")
one_well = sample(full_leak_model, J_values, well_width)
one_fit = fit_abc(*one_well[1:])
print(f"One filled well, full-model fit error: {100*one_fit[3]:.3f} %")
print(f"One filled well, apparent C: {apparent_AC(one_fit)[1]:.4e} cm6/s")
print("success")
```

Output:

```
Temperature: 300 K; current range: 1 to 300 A/cm2
Wells: 5; width of each: 3.0 nm
A: 1.00e+07 s^-1; B: 2.00e-11 cm3/s; true C: 0 cm6/s
Electron, hole masses: 0.30, 1.50 m0
p-side mobilities n, p: 50.0, 5.0 cm2/Vs
p-side hole density: 5.00e+15 cm^-3
Barrier: 0.220 eV; p-layer: 200 nm
Edge density fraction delta: 7.6918e-05
Leakage constant kappa: 1.5384e-19 cm3
Drift model k0: 1.07692; apparent A: 9.6363e+06 s^-1
Falling-B loss D: 1.00e-11 cm3/s; n*: 5.00e+18 cm^-3
drift leakage: apparent C = 2.7530e-30 cm6/s
  maximum relative fit error: 8.88e-14 %
  peak current: 25.76 A/cm2
  true peak efficiency: 61.29 %
  inferred peak efficiency: 66.00 %
  true efficiency at 300 A/cm2: 49.46 %
  relative droop at 300 A/cm2: 19.29 %
  density at 300 A/cm2: 5.5563e+18 cm^-3
full leakage: apparent C = 5.8632e-30 cm6/s
  maximum relative fit error: 1.72 %
  peak current: 25.76 A/cm2
  true peak efficiency: 59.56 %
  inferred peak efficiency: 51.61 %
  true efficiency at 300 A/cm2: 43.89 %
  relative droop at 300 A/cm2: 26.32 %
  density at 300 A/cm2: 5.3874e+18 cm^-3
falling B: apparent C = 1.9807e-30 cm6/s
  maximum relative fit error: 2.12 %
  peak current: 34.39 A/cm2
  true peak efficiency: 48.85 %
  inferred peak efficiency: 70.84 %
  true efficiency at 300 A/cm2: 40.40 %
  relative droop at 300 A/cm2: 17.30 %
  density at 300 A/cm2: 8.1402e+18 cm^-3
Drift C if B is 1.0e-11 cm3/s: 9.7334e-31 cm6/s
Drift C if B is 4.0e-11 cm3/s: 7.7868e-30 cm6/s
drift leakage, 3 A/cm2, true/ABC lifetime: 29.776/28.494 ns
drift leakage, 300 A/cm2, true/ABC lifetime: 3.471/1.942 ns
falling B, 3 A/cm2, true/ABC lifetime: 26.360/28.832 ns
falling B, 300 A/cm2, true/ABC lifetime: 3.871/1.985 ns
Drift case, optical pumping at same n: 91.74 %
Limiting B slope, linear/quadratic loss: -1.3333/-0.6667
Assumed B/B0 at 300 A/cm2: 0.3805
Phase-filling B/B0 at same density: 0.9166
Low-field diffusion leakage rate: 3.3141e+06 s^-1
Degeneracy factor for leakage: 1.3077
p-side field at 300 A/cm2: 0.0404 MV/cm
p-layer voltage at 300 A/cm2: 0.808 V
Edge electrons/holes: 0.0855
kappa factor for 30 K heating: 2.2734
One filled well, full-model fit error: 7.115 %
One filled well, apparent C: 1.7729e-29 cm6/s
success
```
